# Delta-kick spectrum of a small PAW matrix model: verification in Python

```python
"""Delta-kick spectroscopy of a PAW-type generalized eigenproblem.

Result under test: for i S dpsi/dt = H psi, the kick
    psi(0+) = exp(-i K S^-1 D) c0
gives, to first order in K, the dipole change
    -2 K sum_n |D_n0|^2 sin(omega_n t),
so excitation energies omega_n and strengths f_n = 2 omega_n |D_n0|^2
can be read from the propagated dipole.

Symbols (atomic units): h, x = all-electron Hamiltonian and position on four
sites; T = PAW transformation; S = T^T T, H = T^T h T, D = T^T x T;
c_n = S-orthonormal generalized eigenvectors; K = kick strength;
dt = time step; eta = standard deviation of the Gaussian spectral line.
The Hamiltonian is held fixed (independent-particle response).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, expm, inv, solve
from scipy.optimize import minimize_scalar

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------------- model ----------------
positions = np.array([-2.0, -1.0, 1.0, 2.0])
site_energies = np.array([-0.5, -0.3, -0.1, 0.2])
hopping = -0.2
x = np.diag(positions)
h = np.diag(site_energies) + hopping * (np.eye(4, k=1) + np.eye(4, k=-1))

# Columns are partial waves; the sphere consists of the first two sites.
phi_smooth = np.zeros((4, 2))
phi_true = np.zeros((4, 2))
projectors = np.zeros((4, 2))
phi_smooth[:2] = [[0.6, 1.0], [0.8, -0.5]]
phi_true[:2] = [[1.0, 0.8], [0.6, -0.9]]
projectors[:2] = inv(phi_smooth[:2]).T
T = np.eye(4) + (phi_true - phi_smooth) @ projectors.T


def paw_operator(a):
    """Smooth operator plus sphere correction for a site-diagonal operator."""
    correction = phi_true.T @ a @ phi_true - phi_smooth.T @ a @ phi_smooth
    return a + projectors @ correction @ projectors.T


S = paw_operator(np.eye(4))
D = paw_operator(x)
H = T.T @ h @ T
assert np.allclose(S, T.T @ T, atol=1e-12)
assert np.allclose(D, T.T @ x @ T, atol=1e-12)

# ---------------- direct diagonalization ----------------
eps, C = eigh(H, S)
c0 = C[:, 0]
omega = eps[1:] - eps[0]
dip = C[:, 1:].T @ D @ c0
strength = 2 * omega * dip**2
eps_true, V = eigh(h)
dip_true = V[:, 1:].T @ x @ V[:, 0]
assert np.allclose(eps, eps_true, atol=1e-11)
assert np.allclose(dip**2, dip_true**2, atol=1e-11)

# ---------------- propagation and analysis ----------------
K = 1e-4
dt = 0.2
n_steps = 2000
eta = 0.02
times = dt * np.arange(n_steps + 1)
window = np.exp(-0.5 * (eta * times) ** 2)


def dipole_signal(ham, overlap, dipole, psi):
    """Crank-Nicolson propagation; returns the dipole at every time."""
    step = solve(overlap + 0.5j * dt * ham, overlap - 0.5j * dt * ham)
    record = np.empty(n_steps + 1)
    for j in range(n_steps + 1):
        record[j] = np.vdot(psi, dipole @ psi).real
        psi = step @ psi
    return record


def odd_response(ham, overlap, dipole, start, generator, kick):
    """Odd part in the kick of the dipole signal, with its sign reversed."""
    plus = dipole_signal(ham, overlap, dipole,
                         expm(-1j * kick * generator) @ start)
    minus = dipole_signal(ham, overlap, dipole,
                          expm(1j * kick * generator) @ start)
    return (minus - plus) / (2 * kick)


def spectrum(response, w):
    """Windowed sine transform; the height of an isolated line is |D_n0|^2."""
    return (eta * np.sqrt(2 / np.pi) * dt
            * np.sum(response * window * np.sin(w * times)))


def find_lines(response):
    """Positions and heights of all spectral maxima, from the signal alone."""
    grid = np.arange(0.1, 1.3, 0.002)
    values = np.array([spectrum(response, w) for w in grid])
    lines = []
    for j in range(1, len(grid) - 1):
        if values[j] > 1e-4 and values[j - 1] < values[j] >= values[j + 1]:
            best = minimize_scalar(lambda w: -spectrum(response, w),
                                   bounds=(grid[j - 1], grid[j + 1]),
                                   method="bounded", options={"xatol": 1e-10})
            lines.append((best.x, -best.fun))
    return np.array(lines)


generator = solve(S, D)
H_shifted = H - eps[0] * S
response = odd_response(H_shifted, S, D, c0, generator, K)
lines = find_lines(response)
assert lines.shape == (3, 2)
omega_raw, height = lines.T
omega_found = 2 / dt * np.tan(omega_raw * dt / 2)
strength_found = 2 * omega_found * height
assert np.allclose(omega_found, omega, atol=1e-6)
assert np.allclose(height, dip**2, rtol=1e-4)
assert np.allclose(strength_found, strength, rtol=1e-4)

# Without the energy shift the time-step error depends on the energy zero.
lines_unshifted = find_lines(odd_response(H, S, D, c0, generator, K))
phase_rate = 2 / dt * np.arctan(eps * dt / 2)
assert np.allclose(lines_unshifted[:, 0], phase_rate[1:] - phase_rate[0],
                   atol=1e-6)
assert np.max(np.abs(lines_unshifted[:, 0] - omega_raw)) > 1e-5

# Total strength from the all-electron double commutator.
v0 = T @ c0
distance2 = (positions[:, None] - positions[None, :]) ** 2
total_commutator = -np.sum(h * distance2 * np.outer(v0, v0))
kick_vector = generator @ c0
total_smooth = 2 * kick_vector @ H_shifted @ kick_vector
assert np.isclose(total_commutator, total_smooth, atol=1e-11)
assert np.isclose(np.sum(strength_found), total_commutator, rtol=1e-4)

# ---------------- properties of the kick ----------------
K_big = 0.1
kick_big = expm(-1j * K_big * generator)
kick_all_electron = np.diag(np.exp(-1j * K_big * positions))
assert np.allclose(T @ kick_big, kick_all_electron @ T, atol=1e-11)
good = kick_big @ c0
bad = expm(-1j * K_big * D) @ c0
norm_error_good = np.vdot(good, S @ good).real - 1
norm_error_bad = np.vdot(bad, S @ bad).real - 1
assert abs(norm_error_good) < 1e-12
assert abs(norm_error_bad) > 1e-6

# Moving the origin: a phase for the correct kick, new heights for the bad one.
origin_shift = 2.0
D_moved = D + origin_shift * S
good_moved = expm(-1j * K_big * solve(S, D_moved)) @ c0
assert np.allclose(good_moved, np.exp(-1j * K_big * origin_shift) * good,
                   atol=1e-11)
omega_discrete = 2 / dt * np.arctan(omega * dt / 2)
bad_heights = []
for wrong_generator in (D, D_moved):
    r = odd_response(H_shifted, S, D, c0, wrong_generator, K)
    measured = np.array([spectrum(r, w) for w in omega_discrete])
    predicted = dip * (C[:, 1:].T @ S @ wrong_generator @ c0)
    assert np.allclose(measured, predicted, atol=1e-5)
    bad_heights.append(measured)
assert abs(bad_heights[0][0] / dip[0] ** 2 - 1) > 0.01
assert abs(bad_heights[1][0] - bad_heights[0][0]) > 0.01

# Order in K of the error of one kick and of the pair of opposite kicks.
linear = 2 * np.sin(np.outer(times, omega_discrete)) @ dip**2
d_static = c0 @ D @ c0
single_error, pair_error = [], []
for kick in (0.04, 0.02):
    d_plus = dipole_signal(H_shifted, S, D, expm(-1j * kick * generator) @ c0)
    single_error.append(np.max(np.abs(-(d_plus - d_static) / kick - linear)))
    pair = odd_response(H_shifted, S, D, c0, generator, kick)
    pair_error.append(np.max(np.abs(pair - linear)))
single_ratio = single_error[0] / single_error[1]
pair_ratio = pair_error[0] / pair_error[1]
assert 1.8 < single_ratio < 2.2
assert 3.8 < pair_ratio < 4.2

# Truncated basis: the kick is projected, and its own eigenproblem is recovered.
B = np.zeros((4, 3))
B[0, 0] = B[1, 1] = 1.0
B[2:, 2] = 1 / np.sqrt(2)
S3, H3, D3 = (B.T @ m @ B for m in (S, H, D))
eps3, C3 = eigh(H3, S3)
start3 = C3[:, 0]
generator3 = solve(S3, D3)
omega3 = eps3[1:] - eps3[0]
dip3 = C3[:, 1:].T @ D3 @ start3
response3 = odd_response(H3 - eps3[0] * S3, S3, D3, start3, generator3, K)
omega3_discrete = 2 / dt * np.arctan(omega3 * dt / 2)
linear3 = 2 * np.sin(np.outer(times, omega3_discrete)) @ dip3**2
assert np.allclose(response3, linear3, atol=1e-6)
TB = T @ B
lost = x @ TB @ start3 - TB @ generator3 @ start3
assert np.allclose(TB.T @ lost, 0, atol=1e-11)
assert np.linalg.norm(lost) > 1e-3


# ---------------- output ----------------
def row(values, digits=6):
    return " ".join(f"{value:.{digits}f}" for value in np.ravel(values))


print("site positions (bohr):", row(positions, 1))
print("site energies (Ha):", row(site_energies, 1), "; hopping (Ha):", hopping)
for i in range(2):
    print(f"partial wave {i+1} on sites 1,2: smooth", row(phi_smooth[:2, i], 1),
          "; true", row(phi_true[:2, i], 1),
          "; projector", row(projectors[:2, i]))
for name, matrix in (("T (1)", T), ("S (1)", S), ("H (Ha)", H),
                     ("D (bohr)", D), ("S^-1 D (bohr)", generator)):
    for i in range(4):
        print(f"{name} row {i+1}:", row(matrix[i]))
print("generalized eigenvalues (Ha):", row(eps))
print("ground vector c0, sign arbitrary:", row(c0))
print(f"K = {K:.1e} 1/bohr; dt = {dt} a.u.; steps = {n_steps}; "
      f"total time = {times[-1]:.0f} a.u.")
print(f"eta = {eta} Ha; line FWHM = {2*np.sqrt(2*np.log(2))*eta:.5f} Ha; "
      f"window at end = {window[-1]:.1e}")
for n in range(3):
    print(f"line {n+1} energy (Ha): raw {omega_raw[n]:.6f}, corrected "
          f"{omega_found[n]:.6f}, direct {omega[n]:.6f}")
    print(f"line {n+1} |D_n0|^2 (bohr^2): signal {height[n]:.7f}, "
          f"direct {dip[n]**2:.7f}")
    print(f"line {n+1} strength f (1): signal {strength_found[n]:.6f}, "
          f"direct {strength[n]:.6f}")
print("recovered energies (eV):", row(omega_found * HARTREE_EV, 4))
print("raw energies without energy shift (Ha):", row(lines_unshifted[:, 0]))
print(f"total strength (1): signal {strength_found.sum():.6f}, "
      f"double commutator {total_commutator:.6f}")
print(f"S-norm error at K = {K_big} 1/bohr: correct kick below 1e-12:",
      abs(norm_error_good) < 1e-12, f"; without S^-1 {norm_error_bad:.3e}")
print("heights without S^-1 (bohr^2):", row(bad_heights[0]))
print(f"same, D + aS with a = {origin_shift} bohr (bohr^2):",
      row(bad_heights[1]))
print(f"error ratio on halving K from 0.04 to 0.02 1/bohr: single kick "
      f"{single_ratio:.3f}, opposite pair {pair_ratio:.3f}")
print("truncated basis energies (Ha):", row(omega3),
      "; strengths (1):", row(2 * omega3 * dip3**2))
print(f"truncated basis, norm of lost part of x psi (bohr): "
      f"{np.linalg.norm(lost):.6f}")
print("PASS")
```

It prints:

```
site positions (bohr): -2.0 -1.0 1.0 2.0
site energies (Ha): -0.5 -0.3 -0.1 0.2 ; hopping (Ha): -0.2
partial wave 1 on sites 1,2: smooth 0.6 0.8 ; true 1.0 0.6 ; projector 0.454545 0.909091
partial wave 2 on sites 1,2: smooth 1.0 -0.5 ; true 0.8 -0.9 ; projector 0.727273 -0.545455
T (1) row 1: 1.036364 0.472727 0.000000 0.000000
T (1) row 2: -0.381818 1.036364 0.000000 0.000000
T (1) row 3: 0.000000 0.000000 1.000000 0.000000
T (1) row 4: 0.000000 0.000000 0.000000 1.000000
S (1) row 1: 1.219835 0.094215 0.000000 0.000000
S (1) row 2: 0.094215 1.297521 0.000000 0.000000
S (1) row 3: 0.000000 0.000000 1.000000 0.000000
S (1) row 4: 0.000000 0.000000 0.000000 1.000000
H (Ha) row 1: -0.422479 -0.304959 0.076364 0.000000
H (Ha) row 2: -0.304959 -0.629917 -0.207273 0.000000
H (Ha) row 3: 0.076364 -0.207273 -0.100000 -0.200000
H (Ha) row 4: 0.000000 0.000000 -0.200000 0.200000
D (bohr) row 1: -2.293884 -0.584132 0.000000 0.000000
D (bohr) row 2: -0.584132 -1.520992 0.000000 0.000000
D (bohr) row 3: 0.000000 0.000000 1.000000 0.000000
D (bohr) row 4: 0.000000 0.000000 0.000000 2.000000
S^-1 D (bohr) row 1: -1.856126 -0.390514 0.000000 0.000000
S^-1 D (bohr) row 2: -0.315415 -1.143874 0.000000 0.000000
S^-1 D (bohr) row 3: 0.000000 0.000000 1.000000 0.000000
S^-1 D (bohr) row 4: 0.000000 0.000000 0.000000 2.000000
generalized eigenvalues (Ha): -0.648716 -0.328505 -0.038628 0.315848
ground vector c0, sign arbitrary: -0.425535 -0.716070 -0.231120 -0.054463
K = 1.0e-04 1/bohr; dt = 0.2 a.u.; steps = 2000; total time = 400 a.u.
eta = 0.02 Ha; line FWHM = 0.04710 Ha; window at end = 1.3e-14
line 1 energy (Ha): raw 0.320102, corrected 0.320211, direct 0.320211
line 1 |D_n0|^2 (bohr^2): signal 0.5891138, direct 0.5891138
line 1 strength f (1): signal 0.377282, direct 0.377282
line 2 energy (Ha): raw 0.609333, corrected 0.610088, direct 0.610088
line 2 |D_n0|^2 (bohr^2): signal 0.0138233, direct 0.0138233
line 2 strength f (1): signal 0.016867, direct 0.016867
line 3 energy (Ha): raw 0.961590, corrected 0.964564, direct 0.964564
line 3 |D_n0|^2 (bohr^2): signal 0.0030905, direct 0.0030905
line 3 strength f (1): signal 0.005962, direct 0.005962
recovered energies (eV): 8.7134 16.6013 26.2471
raw energies without energy shift (Ha): 0.319422 0.609181 0.963552
total strength (1): signal 0.400111, double commutator 0.400111
S-norm error at K = 0.1 1/bohr: correct kick below 1e-12: True ; without S^-1 -5.065e-04
heights without S^-1 (bohr^2): 0.711121 0.017519 0.004514
same, D + aS with a = 2.0 bohr (bohr^2): 0.612656 0.006088 0.001987
error ratio on halving K from 0.04 to 0.02 1/bohr: single kick 2.001, opposite pair 3.997
truncated basis energies (Ha): 0.358411 0.598915 ; strengths (1): 0.329146 0.010026
truncated basis, norm of lost part of x psi (bohr): 0.080687
PASS
```
